# Inglesfield's variational embedding and the free-electron half-line: a numerical check

```python
# Inglesfield embedding, Hartree atomic units. H = -1/2 d2/dx2 + V, (H - z) G = delta.
# Region I: x < 0, substrate II: x > 0. G0 = Green's function of II with zero slope at 0.
# Sigma = inverse of G0 on the surface = -(1/2) log-derivative of the substrate solution.
# Under test: norm in II = -Sigma', Sigma'' = -2 <psi|G_Dirichlet|psi>, the functional
# E = [<H>_I + phi phi'/2 + (Sigma - eps Sigma') phi^2] / [<1>_I - Sigma' phi^2] is an
# upper bound, minimal at eps = E; G in I = (H + Sigma - z O)^-1; free II: Sigma = -ik/2.
# Model: wall at x = -a, V = -V1 on (-a,0), V = 0 for x > 0. O = overlap in I.
import numpy as np
import scipy.sparse as sp
from numpy.polynomial import Legendre, Polynomial
from scipy.sparse.linalg import splu
from scipy.linalg import solve_banded, eigh, eigh_tridiagonal
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import j0
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
def cf(w): return f"{w.real:.6f} {w.imag:+.6f}i"
def sigma(z):
    k = np.sqrt(2*complex(z))
    return -0.5j*(k if k.imag >= 0 else -k)
def sig1(e): return -1/(2*np.sqrt(-2*e))
def sig2(e): return -1/(2*np.sqrt(-2*e)**3)
def tri_column(diag, off, j):
    ab = np.zeros((3, len(diag)), complex)
    ab[0, 1:] = off; ab[1] = diag; ab[2, :-1] = off
    r = np.zeros(len(diag), complex); r[j] = 1
    return solve_banded((1, 1), ab, r)
def cquad(f, lo, hi):
    return (quad(lambda p: f(p).real, lo, hi, limit=400)[0]
            + 1j*quad(lambda p: f(p).imag, lo, hi, limit=400)[0])

# free half-line: grid Neumann G0 and cosine expansion (grid error ~ (kh)^2/8)
h = 0.005; zc = 0.5 + 0.1j
for z in (-0.5 + 0j, zc):
    d = np.full(30000, 1/h - h*z); d[0] /= 2
    g_grid = tri_column(d, -1/(2*h), 0)[0]
    f = lambda p: (2/np.pi)/(p*p/2 - z)
    g_cos = cquad(f, 0, 1) + cquad(f, 1, 3) + cquad(f, 3, np.inf)
    assert abs(1/g_grid - sigma(z)) < 2e-5 and abs(1/g_cos - sigma(z)) < 1e-6
    print(f"z = {cf(z)} Ha: 1/G0 grid {cf(1/g_grid)}, cosine {cf(1/g_cos)}, -ik/2 {cf(sigma(z))} Ha bohr")
k = 1.0
pv = quad(lambda p: (4/np.pi)/(p + k), 0, 2*k, weight='cauchy', wvar=k)[0] \
    + quad(lambda p: (4/np.pi)/(p*p - k*k), 2*k, np.inf)[0]
assert abs(pv) < 1e-7
print(f"E = 0.5 Ha: principal value Re G0(0,0) = {abs(pv):.1e} 1/(Ha bohr)")
# planar half-space, kappa = 1, K = 2
gK = quad(lambda r: 2*np.exp(-r)*j0(2*r), 0, 60, limit=400)[0]
assert abs(1/gK - sigma(-0.5 - 2.0)) < 1e-7
print(f"planar kappa = 1, K = 2 /bohr: 1/G0(K) = {1/gK:.6f}, formula {sigma(-2.5).real:.6f} Ha bohr")
# chain self-energy
for hh in (0.02, 0.01):
    t = 1/(2*hh*hh)
    g = -tri_column(np.full(int(150/hh), 2*t - zc), -t, 0)[0]
    val = hh*t*t*g + 1/(2*hh)
    assert abs(val - sigma(zc) - hh*zc/2) < 0.2*hh**2
    print(f"chain h = {hh} bohr: h sigma + 1/2h = {cf(val)}, less hz/2 = {cf(val - hh*zc/2)} Ha bohr")

# coupled two-channel substrate V = thr + exp(-x) W
thr = np.diag([0.0, 0.4]); W = np.array([[-0.2, 0.25], [0.25, 0.5]]); L = 30.0
def riccati(e):
    y0 = np.diag([-2*sigma(e - thr[0, 0]), -2*sigma(e - thr[1, 1])]).ravel()
    def rhs(x, y):
        Y = y.reshape(2, 2)
        return (2*(thr + np.exp(-x)*W - e*np.eye(2)) - Y @ Y).ravel()
    return solve_ivp(rhs, (L, 0), y0, method='DOP853', rtol=1e-12, atol=1e-13, dense_output=True)
def sig_ric(e): return -0.5*riccati(e).y[:, -1].reshape(2, 2)
eps = -0.4; N = int(L/h); x = h*np.arange(N)
m = np.full(N, h); m[0] = h/2
kd = np.full(N, 1/h); kd[0] /= 2
K = sp.diags([kd, np.full(N-1, -1/(2*h)), np.full(N-1, -1/(2*h))], [0, 1, -1])
A = (sp.kron(K, np.eye(2)) + sp.kron(sp.diags(m), thr - eps*np.eye(2))
     + sp.kron(sp.diags(m*np.exp(-x)), W)).tocsc()
R = np.zeros((2*N, 2)); R[0, 0] = R[1, 1] = 1
Gcol = splu(A).solve(R)
Sg = np.linalg.inv(Gcol[:2]); Sr = sig_ric(eps).real
assert np.abs(Sg - Sr).max() < 2e-5
assert abs(1/Gcol[0, 0] - Sr[0, 0]) > 1e-3
v = np.array([1.0, 0.5]); psi = Gcol @ (Sg @ v); m2 = np.repeat(m, 2)
de = 2e-3; Sp, Sm = sig_ric(eps + de).real, sig_ric(eps - de).real
norm = psi @ (m2*psi); d1 = v @ (Sp - Sm) @ v/(2*de); d2 = v @ (Sp + Sm - 2*Sr) @ v/de**2
src = (m2*psi)[2:]; gd = src @ splu(A[2:, 2:].tocsc()).solve(src)
assert abs(norm + d1) < 5e-5*norm and abs(d2 + 2*gd) < 2e-4*gd and d2 < 0
print("two channels: thresholds 0, 0.4 Ha; W11, W12, W22 = -0.2, 0.25, 0.5 Ha; eps = -0.4 Ha; v = (1, 0.5)")
print(f"  Sigma11,12,22 from G0: {Sg[0,0]:.5f} {Sg[0,1]:.5f} {Sg[1,1]:.5f} Ha bohr")
print(f"  Sigma11,12,22 Riccati: {Sr[0,0]:.5f} {Sr[0,1]:.5f} {Sr[1,1]:.5f}; 1/G0_11 = {1/Gcol[0,0]:.5f} Ha bohr")
print(f"  norm in II {norm:.5f}, -v Sigma' v {-d1:.5f} bohr; v Sigma'' v {d2:.4f}, -2<G_D> {-2*gd:.4f} bohr/Ha")
Eo = 0.2; sol = riccati(Eo); So = -0.5*sol.y[:, -1].reshape(2, 2)
ev = np.linalg.eigvalsh((So - So.conj().T)/2j)
out = solve_ivp(lambda xx, p: sol.sol(xx).reshape(2, 2) @ p, (0, L), v.astype(complex),
                method='DOP853', rtol=1e-10, atol=1e-12)
flux = np.sqrt(2*Eo)*abs(out.y[0, -1])**2
assert ev[0] < -0.05 and abs(ev[1]) < 1e-8 and abs(v @ So.imag @ v + flux/2) < 1e-6
print(f"  E = 0.2 Ha: Im Sigma eigenvalues {ev[0]:.5f}, {abs(ev[1]):.0e}; v ImSigma v {v @ So.imag @ v:.5f}, -j/2 {-flux/2:.5f} Ha bohr")

# functional versus direct Rayleigh quotient for a kinked trial function
a, V1 = 2.0, 1.0
print(f"model: a = {a} bohr, V1 = {V1} Ha")
phi = Polynomial([a, 1])*Polynomial([1, 0.3]); e = -0.5; kap = np.sqrt(-2*e); p0 = phi(0)
nI = quad(lambda y: phi(y)**2, -a, 0)[0]
direct = (quad(lambda y: 0.5*phi.deriv()(y)**2 - V1*phi(y)**2, -a, 0)[0]
          + quad(lambda y: 0.5*(kap*p0*np.exp(-kap*y))**2, 0, 60)[0]) \
    / (nI + quad(lambda y: (p0*np.exp(-kap*y))**2, 0, 60)[0])
hI = quad(lambda y: phi(y)*(-0.5*phi.deriv(2)(y) - V1*phi(y)), -a, 0)[0]
surf = 0.5*p0*phi.deriv()(0)
embedded = (hI + surf + (sigma(e).real - e*sig1(e))*p0**2)/(nI - sig1(e)*p0**2)
assert abs(direct - embedded) < 1e-9
print(f"trial (x+2)(1+0.3x), eps = -0.5 Ha: <H>_I {hI:.6f}, slope term {surf:.6f}, <1>_I {nI:.6f} (a.u.)")
print(f"  E embedded {embedded:.8f}, direct {direct:.8f} Ha")

# basis (x+a) P_n in region I
NB = 12; u, w = np.polynomial.legendre.leggauss(40); xq = a*(u - 1)/2; w = w*a/2
P = [Legendre.basis(n, domain=[-a, 0]) for n in range(NB)]
chi = lambda y: np.array([(y + a)*p(y) for p in P])
C0 = chi(xq); C1 = np.array([p(xq) + (xq + a)*p.deriv()(xq) for p in P])
O = (C0*w) @ C0.T; H = 0.5*(C1*w) @ C1.T - V1*O; b = chi(0.0); bb = np.outer(b, b)
def emb(e, nb=NB, keep=1.0):
    Am = (H + (sigma(e).real - keep*e*sig1(e))*bb)[:nb, :nb]; Bm = (O - keep*sig1(e)*bb)[:nb, :nb]
    c = eigh(Am, Bm)[1][:, 0]; D = c @ Bm @ c
    return c @ Am @ c/D, (b[:nb] @ c)**2/D
def match(E):
    q = np.sqrt(2*(E + V1)); return q*np.cos(q*a) + np.sqrt(-2*E)*np.sin(q*a)
E0 = brentq(match, -0.99, -1e-3, xtol=1e-15, rtol=1e-15)
it = [-1.0]
for n in range(5):
    it.append(emb(it[-1])[0])
for n in range(5):
    print(f"iteration {n}: eps = {it[n]:.10f} Ha, eps - E0 = {it[n]-E0:.3e} Ha")
assert abs(it[-1] - E0) < 1e-10
def line(hh, Lr):
    n0 = int(round(a/hh)); Vv = np.zeros(n0 + int(Lr/hh)); Vv[:n0-1] = -V1; Vv[n0-1] = -V1/2
    return Vv, n0 - 1          # index of x = 0; the wall node is removed
hg = 0.002; Vv, i0 = line(hg, 40)
Eg, vg = eigh_tridiagonal(1/hg**2 + Vv, np.full(len(Vv)-1, -0.5/hg**2), select='i', select_range=(0, 0))
wg = np.sum(vg[i0+1:, 0]**2) + vg[i0, 0]**2/2
f0 = emb(E0)[1]; wII = -sig1(E0)*f0; Cc = -sig2(E0)*f0/2
assert abs(Eg[0] - it[-1]) < 1e-5 and abs(wg - wII) < 2e-5
print(f"E0 embedded {it[-1]:.10f} Ha = {it[-1]*EV:.5f} eV; matching {E0:.10f}; whole-line grid {Eg[0]:.6f} Ha")
print(f"kappa {np.sqrt(-2*E0):.6f} /bohr, Sigma {sigma(E0).real:.6f} Ha bohr, Sigma' {sig1(E0):.6f} bohr, Sigma'' {sig2(E0):.6f} bohr/Ha")
print(f"phi(0)^2/D {f0:.6f} /bohr; weight in II {wII:.6f}, grid {wg:.6f}")
for e in np.linspace(-3, -0.01, 60):
    assert emb(e)[0] > E0 - 1e-12 and emb(e, 2)[0] > emb(e)[0]
dl = 1e-3
curv = (emb(E0 + dl)[0] + emb(E0 - dl)[0] - 2*E0)/(2*dl*dl)
ratio = (it[3] - E0)/(it[2] - E0)**2
assert abs(curv - Cc) < 1e-3*Cc and abs(ratio - Cc) < 0.02*Cc
print(f"C formula {Cc:.5f}, from curvature {curv:.5f}, from iteration errors {ratio:.5f} 1/Ha")
for e in (-1.0, -0.1):
    En, fn = emb(e); sl = (emb(e + 1e-4)[0] - emb(e - 1e-4)[0])/2e-4
    assert abs(sl - (En - e)*sig2(e)*fn) < 1e-5
    print(f"eps = {e} Ha: E {En:.6f} Ha, dE/deps {sl:.6f}, formula {(En-e)*sig2(e)*fn:.6f}, E without Sigma' {emb(e, keep=0.0)[0]:.6f} Ha")
assert emb(-0.1, keep=0.0)[0] < E0 - 1e-2
print(f"two basis functions, eps = E0: E = {emb(E0, 2)[0]:.6f} Ha")

# Green's function in I
Gemb = lambda z, s: np.linalg.inv(H + s*bb - z*O)
Vv, i0 = line(h, 150); col = tri_column(1/h + h*(Vv - zc), -1/(2*h), i0)
Gz = Gemb(zc, sigma(zc))
for y, idx in ((0.0, i0), (-1.0, i0 - int(round(1/h)))):
    ge = chi(y) @ Gz @ b
    assert abs(ge - col[idx]) < 1e-4
    print(f"z = 0.5+0.1i Ha: G({y},0) embedded {cf(ge)}, whole line {cf(col[idx])} 1/(Ha bohr)")
for E in (0.1, 0.5, 2.0):
    k = np.sqrt(2*E); q = np.sqrt(2*(E + V1))
    s = solve_ivp(lambda y, p: [p[1], -q*q*p[0], p[0]**2], (-a, 0), [0, 1, 0], rtol=1e-11, atol=1e-13).y[:, -1]
    n_scat = (2/(np.pi*k))*s[2]/(s[0]**2 + (s[1]/k)**2)   # energy-normalized scattering state
    G = Gemb(E, sigma(E)); n_emb = np.trace(O @ G).imag/np.pi
    assert abs(n_emb - n_scat) < 1e-6
    assert np.trace(O @ Gemb(E, -sigma(E))).imag < 0
    print(f"E = {E} Ha: k {k:.6f} /bohr, Sigma {cf(sigma(E))} Ha bohr, G(0,0) {cf(b @ G @ b)} 1/(Ha bohr)")
    print(f"  n_I embedded {n_emb:.6f}, scattering {n_scat:.6f} 1/Ha; {n_emb/EV:.6f} 1/eV")
print("verified")
```

It prints:

```
z = -0.500000 +0.000000i Ha: 1/G0 grid 0.500002 +0.000000i, cosine 0.500000 +0.000000i, -ik/2 0.500000 -0.000000i Ha bohr
z = 0.500000 +0.100000i Ha: 1/G0 grid 0.049754 -0.502468i, cosine 0.049754 -0.502469i, -ik/2 0.049754 -0.502469i Ha bohr
E = 0.5 Ha: principal value Re G0(0,0) = 1.1e-15 1/(Ha bohr)
planar kappa = 1, K = 2 /bohr: 1/G0(K) = 1.118034, formula 1.118034 Ha bohr
chain h = 0.02 bohr: h sigma + 1/2h = 0.054747 -0.501445i, less hz/2 = 0.049747 -0.502445i Ha bohr
chain h = 0.01 bohr: h sigma + 1/2h = 0.052252 -0.501963i, less hz/2 = 0.049752 -0.502463i Ha bohr
two channels: thresholds 0, 0.4 Ha; W11, W12, W22 = -0.2, 0.25, 0.5 Ha; eps = -0.4 Ha; v = (1, 0.5)
  Sigma11,12,22 from G0: 0.36924 0.07704 0.76367 Ha bohr
  Sigma11,12,22 Riccati: 0.36924 0.07703 0.76366; 1/G0_11 = 0.36147 Ha bohr
  norm in II 0.66955, -v Sigma' v 0.66955 bohr; v Sigma'' v -0.8548, -2<G_D> -0.8548 bohr/Ha
  E = 0.2 Ha: Im Sigma eigenvalues -0.44314, 3e-17; v ImSigma v -0.38492, -j/2 -0.38492 Ha bohr
model: a = 2.0 bohr, V1 = 1.0 Ha
trial (x+2)(1+0.3x), eps = -0.5 Ha: <H>_I -2.442667, slope term 1.600000, <1>_I 1.962667 (a.u.)
  E embedded 0.03970390, direct 0.03970390 Ha
iteration 0: eps = -1.0000000000 Ha, eps - E0 = -6.228e-01 Ha
iteration 1: eps = -0.3550033197 Ha, eps - E0 = 2.220e-02 Ha
iteration 2: eps = -0.3771229769 Ha, eps - E0 = 7.838e-05 Ha
iteration 3: eps = -0.3772013588 Ha, eps - E0 = 9.267e-10 Ha
iteration 4: eps = -0.3772013597 Ha, eps - E0 = 1.721e-15 Ha
E0 embedded -0.3772013597 Ha = -10.26417 eV; matching -0.3772013597; whole-line grid -0.377201 Ha
kappa 0.868564 /bohr, Sigma 0.434282 Ha bohr, Sigma' -0.575663 bohr, Sigma'' -0.763071 bohr/Ha
phi(0)^2/D 0.395261 /bohr; weight in II 0.227537, grid 0.227537
C formula 0.15081, from curvature 0.15081, from iteration errors 0.15083 1/Ha
eps = -1.0 Ha: E -0.355003 Ha, dE/deps -0.046795, formula -0.046795, E without Sigma' -0.260969 Ha
eps = -0.1 Ha: E -0.345825 Ha, dE/deps 0.421717, formula 0.421717, E without Sigma' -0.503645 Ha
two basis functions, eps = E0: E = -0.372626 Ha
z = 0.5+0.1i Ha: G(0.0,0) embedded 0.324932 +0.179870i, whole line 0.324944 +0.179878i 1/(Ha bohr)
z = 0.5+0.1i Ha: G(-1.0,0) embedded -1.067640 -0.179906i, whole line -1.067648 -0.179917i 1/(Ha bohr)
E = 0.1 Ha: k 0.447214 /bohr, Sigma 0.000000 -0.223607i Ha bohr, G(0,0) -0.237889 +0.012690i 1/(Ha bohr)
  n_I embedded 0.140780, scattering 0.140780 1/Ha; 0.005174 1/eV
E = 0.5 Ha: k 1.000000 /bohr, Sigma 0.000000 -0.500000i Ha bohr, G(0,0) 0.372025 +0.071777i 1/(Ha bohr)
  n_I embedded 0.207702, scattering 0.207702 1/Ha; 0.007633 1/eV
E = 2.0 Ha: k 2.000000 /bohr, Sigma 0.000000 -1.000000i Ha bohr, G(0,0) -0.219482 +0.949252i 1/(Ha bohr)
  n_I embedded 0.324569, scattering 0.324569 1/Ha; 0.011928 1/eV
verified
```
